\section*{Why Semilocal Functionals Often Make III-V Electrons Too Light}

\section*{Question}

Band structures of direct-gap III-V semiconductors computed with a semilocal density functional often show a conduction band that curves too strongly, so that the electron is too light. The same calculations give too small a gap. How does the second error cause the first, how large is the effect, and when does the explanation fail?

\section*{Mechanism: two levels that repel}

At the zone centre the conduction edge of such a crystal is s-like and the valence edge is p-like. Away from the centre, momentum couples the two. Coupled levels repel, so the conduction band is pushed up as $k$ grows. The push is the squared coupling divided by the energy separation. If the coupling is about right and the separation is too small, the band bends up too fast, and strong curvature means small mass.

The small gap is taken here as a premise. A main origin is that the fundamental gap, an ionization energy minus an electron affinity, differs from the Kohn--Sham eigenvalue gap by a jump of the exchange-correlation potential when an electron is added. The eigenvalue gap of a local-density or gradient-corrected calculation does not contain this jump.

\section*{Formula: the two-band mass}

Let $H=p^2/2m_0+V(\mathbf r)$ with a multiplicative potential, and write a Bloch state as $e^{i\mathbf k\cdot\mathbf r}u_{\mathbf k}$. Since $e^{-i\mathbf k\cdot\mathbf r}\,\mathbf p\,e^{i\mathbf k\cdot\mathbf r}=\mathbf p+\hbar\mathbf k$, the periodic part obeys the Hamiltonian
\begin{equation}
H_{\mathbf k}=H+\frac{\hbar}{m_0}\mathbf k\cdot\mathbf p+\frac{\hbar^2k^2}{2m_0}.
\end{equation}
Take $\mathbf k$ along $z$ and neglect spin-orbit coupling. Of the three p-like states, only the one oriented along $z$ couples to the s-like state. Keep these two, with energies $E_g$ and $0$ at $k=0$. Both can be chosen real, so the diagonal elements of $\mathbf p$ vanish. A choice of phase makes the remaining element real. Define
\begin{equation}
P=\frac{\hbar}{m_0}|p_{cv}|,\qquad E_P=\frac{2|p_{cv}|^2}{m_0}=\frac{2m_0P^2}{\hbar^2}.
\end{equation}
Apart from the common term $\hbar^2k^2/2m_0$, the eigenvalues $\lambda$ satisfy
\begin{equation}
\det\begin{pmatrix}E_g-\lambda&Pk\\Pk&-\lambda\end{pmatrix}
=\lambda^2-E_g\lambda-P^2k^2=0 .
\end{equation}
The upper root gives the conduction band,
\begin{equation}
E_c(k)=\frac{\hbar^2k^2}{2m_0}+\frac{E_g}{2}+\sqrt{\frac{E_g^2}{4}+P^2k^2}.
\label{band}
\end{equation}
For $E_g>0$ and small $k$ the root is $E_g/2+P^2k^2/E_g$, so
\begin{equation}
E_c\simeq E_g+\left(\frac{\hbar^2}{2m_0}+\frac{P^2}{E_g}\right)k^2 .
\end{equation}
Setting the bracket equal to $\hbar^2/2m$ and multiplying by $2m_0/\hbar^2$ gives
\begin{equation}
\boxed{\frac{m_0}{m}=1+\frac{E_P}{E_g}},\qquad \frac{m}{m_0}=\frac{E_g}{E_g+E_P}.
\label{mass}
\end{equation}
At fixed $E_P$ the sensitivity to the gap is
\begin{equation}
\frac{d\ln m}{d\ln E_g}=1-\frac{E_g}{E_g+E_P}=1-\frac{m}{m_0}.
\end{equation}
For a light electron this is close to one: a given small percentage error in the gap becomes nearly the same percentage error in the mass. In the opposite limit, $E_g\gg E_P$, the mass tends to $m_0$ and hardly depends on the gap.

\section*{Why the coupling can survive a wrong gap}

A weak cosine potential in one dimension shows how the two quantities can separate. Let $V=2V_1\cos gx$, with $g=2\pi/a$ and $V_1>0$. Here the relevant gap lies at the zone boundary, and $k$ is measured from there. The plane waves with wave numbers $\pm g/2$ are coupled by $V_1$. Their combinations $\cos(gx/2)$ and $\sin(gx/2)$ have energies separated by $2V_1$. Momentum turns one into the other with $|p_{cv}|=\hbar g/2$, hence
\begin{equation}
E_g\simeq2V_1,\qquad E_P\simeq\frac{2}{m_0}\left(\frac{\hbar g}{2}\right)^2=\frac{\hbar^2g^2}{2m_0}.
\end{equation}
To leading order the potential sets the gap, while the lattice period sets the coupling. Diagonalization in 16 plane waves with $a=0.25$ nm bears this out. When $V_1$ rises from 0.25 to 0.75 eV, the gap rises from 0.50 to 1.50 eV, but $E_P$ only moves from 24.07 to 24.09 eV. The mass obtained from the numerical curvature rises from 0.0204 to 0.0586 $m_0$.

A III-V crystal is not a weak cosine potential, and its orbitals can change with the functional. The example shows that a large gap error does not require a large error in $p_{cv}$.

\section*{A larger gap does not guarantee a heavier electron}

Suppose the gap is corrected by an amount $\Delta$. If the correction acts on the fixed zone-centre states, it replaces $E_g$ by $E_g+\Delta$ in the two-band matrix and leaves $P$ alone. The mass then rises according to Eq.~\eqref{mass}.

A scissor correction instead raises the conduction eigenstate at every $k$ by $\Delta$. Then $E_c'(k)=E_c(k)+\Delta$, and the curvature cannot change. This does not contradict level repulsion, because the scissor operator also changes the coupling. To see this, put the energy zero at midgap and write the original two-band matrix as
\begin{equation}
h=\frac{E_g}{2}\sigma_z+Pk\,\sigma_x .
\end{equation}
The projector on its upper state is $\frac12(1+h/|h|)$, where $|h|=\sqrt{E_g^2/4+P^2k^2}$. Apart from a constant, the scissor correction therefore adds $(\Delta/2)h/|h|$. To second order in $k$,
\begin{equation}
\frac{h}{|h|}\simeq\left(1-\frac{2P^2k^2}{E_g^2}\right)\sigma_z+\frac{2Pk}{E_g}\sigma_x .
\end{equation}
The new coupling is $P'=P(1+\Delta/E_g)$, and the correction adds a negative curvature to the diagonal part. Here $P'$ means the full coefficient of $k$ in the off-diagonal element. The momentum element $p_{cv}$ between the fixed zone-centre states is unchanged; the extra part comes from the nonlocality of the correction. The interband contribution to the coefficient of $k^2$ becomes
\begin{equation}
\frac{P'^2}{E_g+\Delta}-\frac{\Delta P^2}{E_g^2}
=\frac{P^2(E_g+\Delta)}{E_g^2}-\frac{\Delta P^2}{E_g^2}=\frac{P^2}{E_g},
\end{equation}
which is its old value. Shifting computed bands rigidly can thus repair the gap, but it leaves the light mass in place.

\section*{How the range of exchange decides}

Nonlocal exchange connects the two cases. Consider a chain with spacing $a$ and two orbitals per site, with the matrix $d_z\sigma_z+d_x\sigma_x$, where
\begin{equation}
d_z=\frac{E_g}{2}+\frac{\hbar^2}{m_0a^2}(1-\cos ka),\qquad d_x=\frac{P}{a}\sin ka .
\end{equation}
Near $k=0$ its upper band has the mass of Eq.~\eqref{mass}. Fill the lower band of this uncorrected chain, call its density matrix between sites a distance $R$ apart $\rho(R)$, keep it fixed (it is not updated self-consistently), and add the exchange-like term $-w\rho(R)e^{-R^2/2L^2}$. Here $L$ is the range, and $w$ is adjusted at each $L$ to give the same final gap.

For $L\ll a$ only $R=0$ survives. The s-p element of $\rho(0)$ vanishes because $\sin ka$ is odd in $k$, so the correction is diagonal and independent of $k$: it opens the gap at fixed $P$. For $L\to\infty$ the whole projector on the occupied band survives, and the correction is a scissor shift. In between, the s-p elements of $\rho(R)$ between different sites add terms proportional to $\sin kR$, and these change $P$. At a range of one spacing the nearest neighbours dominate; at longer range more distant sites take over.

Let $G$ be the final gap, $P'$ the final coupling and $\alpha=d^2d_z'/dk^2$ at $k=0$, where $d_z'$ is the corrected diagonal term. Expanding the upper eigenvalue as before gives
\begin{equation}
\frac{m_0}{m}=\frac{m_0\alpha}{\hbar^2}+\frac{E_P}{G}\left(\frac{P'}{P}\right)^2 .
\label{split}
\end{equation}
The following masses come from numerical diagonalization with $a=0.30$ nm, $E_P=24$ eV, an initial gap of 0.50 eV and a final gap of 1.50 eV. The uncorrected mass is 0.0204 $m_0$.
\begin{center}
\begin{tabular}{ccc}
$L$ (nm) & $P'/P$ & $m/m_0$\\
0.01 & 1.00 & 0.0588\\
0.30 & 1.34 & 0.0337\\
0.50 & 1.55 & 0.0255\\
1.0 & 1.82 & 0.0196\\
3.0 & 2.30 & 0.0150\\
1000 & 3.00 & 0.0204
\end{tabular}
\end{center}
The end points are the two limits derived above. At a range of one site spacing, only about a third of the mass increase expected from the gap alone remains. At 3 nm the corrected electron is even lighter than the uncorrected one. Equation~\eqref{split} shows why. The coupling term there is $16\times2.30^2\simeq85$, while $m_0/m\simeq67$, so the diagonal term is about $-18$. In the scissor limit the two terms are 144 and $-95$. At 3 nm the coupling term has covered about half of its rise from 16 to 144, but the compensating diagonal term only about a fifth of its fall from 1 to $-95$.

The chain has one dimension and two orbitals, and its density matrix is not self-consistent, so its numbers are not predictions for a hybrid functional in a real crystal. The two limits are general within the model, but the intermediate values, including the fraction of a third and the range at which the mass drops below its uncorrected value, depend on these choices. Self-consistency and three dimensions both leave more of the mass increase at short range. They show that the simple explanation is safe when the correction changes both the coupling linear in $k$ and the diagonal curvature little. A larger gap is not enough.

\section*{Number: a medium-gap III-V semiconductor}

Take round parameters in the usual range for a direct III-V crystal: $E_P=24$ eV, a reference gap of 1.5 eV and a semilocal-like gap of 0.5 eV. These are model inputs, not computed functionals. With $\hbar^2/m_0=0.0762$ eV nm$^2$, the coupling is $P=\sqrt{24\times0.0762/2}=0.956$ eV nm. Holding it fixed,
\begin{align}
\frac{m_0}{m_{\rm ref}}&=1+\frac{24}{1.5}=17, & m_{\rm ref}&=0.0588\,m_0,\\
\frac{m_0}{m_{\rm low}}&=1+\frac{24}{0.5}=49, & m_{\rm low}&=0.0204\,m_0 .
\end{align}
The low-gap mass is about 65\% below the reference mass. The ratio $49/17=2.88$ is slightly less than the gap ratio of 3 because of the free-electron term. To keep the light mass at the reference gap, $E_P$ would have to be 72 eV, three times its assumed value.

Near the band edge the density of states varies as $m^{3/2}$. At equal small energy above the edge, the low-gap model therefore has too few states by a factor $2.88^{3/2}\simeq4.9$.

\subsection*{Spin-orbit splitting and other bands}

Spin-orbit coupling splits the valence edge by $D$. It is proportional to $\mathbf L\cdot\boldsymbol\sigma$, with $\mathbf L$ in units of $\hbar$, whose eigenvalues are $1$ for the upper group and $-2$ for the lower. Its expectation value in the z-oriented p state of definite spin is zero. If that state has weight $q$ in the upper group, then $q-2(1-q)=0$, so $q=2/3$. The squared coupling is shared in this proportion. Measuring $E_g$ from the upper group, second-order perturbation theory gives
\begin{equation}
\frac{m_0}{m}=1+\frac{E_P}{3}\left(\frac{2}{E_g}+\frac{1}{E_g+D}\right).
\label{so}
\end{equation}
For $D=0.35$ eV the masses become 0.0625 and 0.0236 $m_0$, with ratio 2.65. The split-off band is farther away, so it responds less to the gap error.

Bands outside the model add a further term to $m_0/m$. A rough value of $-2$, added to the two-band result, gives 0.0667 and 0.0213 $m_0$, with ratio 3.13. If instead the gap correction also raises $p_{cv}$ by 10\%, the two-band reference mass falls from 0.0588 to 0.0491 $m_0$. This change of the coupling lowers the reference mass by about 17\%, while the assumed remote-band term raises it by about 13\%, so neither effect is negligible.

\subsection*{A filled band feels the gap less}

Transport at finite density samples states above the edge. Define $m(k)=\hbar^2k/(dE_c/dk)$. Differentiating Eq.~\eqref{band},
\begin{equation}
\frac{dE_c}{dk}=\frac{\hbar^2k}{m_0}+\frac{P^2k}{\sqrt{E_g^2/4+P^2k^2}} .
\end{equation}
Multiplying by $m_0/(\hbar^2k)$ and using $m_0P^2/\hbar^2=E_P/2$,
\begin{equation}
\frac{m_0}{m(k)}=1+\frac{E_P}{\sqrt{E_g^2+4P^2k^2}} .
\label{finite}
\end{equation}
The gap would drop out for $2Pk\gg E_g$. With the reference gap, however, even $2Pk=E_g$ requires a density of about $1.6\times10^{19}$ cm$^{-3}$, so at ordinary doping its influence is weakened but not removed. At an electron density $n=10^{18}$ cm$^{-3}$, an isotropic, spin-degenerate band at zero temperature has $k_F=(3\pi^2n)^{1/3}=0.309$ nm$^{-1}$. The masses at the Fermi level are 0.0630 and 0.0313 $m_0$, and their ratio has fallen to 2.01. The filling energies are 0.060 eV for the reference and 0.141 eV for the low-gap model. At fixed density, the light band therefore places the Fermi level too high above its edge.

\subsection*{Beside real material}

Direct III-V crystals with gaps near 1.4 eV, such as GaAs and InP, have electron masses of roughly 0.06 to 0.08 $m_0$, so the reference mass is of the right size, though somewhat low. A semilocal gap depends on the functional, the lattice constant and the treatment of the cores; 0.5 eV represents a marked underestimate, not a universal value. Devices work near room temperature, where the gap is narrower than at low temperature. Putting a rough narrowing of 0.10 eV in full into Eq.~\eqref{mass} lowers the reference mass to 0.0551 $m_0$, about 6\%. This is only an estimate, because the part of the narrowing caused by lattice vibrations need not act on the mass like a static change of the gap. Filling the band to $10^{18}$ cm$^{-3}$ raises the reference mass by about 7\%, but the low-gap mass by about 53\%, which cuts the mass ratio from 2.88 to 2.01.

\section*{When the bands invert: InSb}

The argument assumes that the s-like state lies above the p-like states. InSb puts this at risk because its gap is small enough for a semilocal functional to reverse the order. Take rough values $E_P=23$ eV, $D=0.80$ eV and a low-temperature gap of 0.24 eV. Equation~\eqref{so} gives 0.0138 $m_0$. With a rough room-temperature gap of 0.17 eV it gives 0.0101 $m_0$, subject to the same caution about thermal narrowing.

Now let the semilocal-like gap be $-0.30$ eV. The s-like level lies below the upper p-like group but above the split-off group. The former pushes it down and the latter pushes it up:
\begin{equation}
\frac{m_0}{m_s}=1+\frac{23}{3}\left(-\frac{2}{0.30}+\frac{1}{0.50}\right)\simeq-35 .
\end{equation}
The s-like band curves downward, with $m_s=-0.029\,m_0$. The role of the conduction band passes to the band of the upper p-like group that couples to the s-like state. It carries two thirds of the squared coupling and is pushed up by the s-like level below it. The heavy-hole band does not couple to the s-like state; its downward curvature in a real crystal comes from bands outside the model. For the coupled band,
\begin{equation}
\frac{m_0}{m_p}=1+\frac{2}{3}\,\frac{23}{0.30}\simeq52,\qquad m_p=0.019\,m_0 .
\end{equation}
This mass is nearly proportional to the depth of the inversion. Here it exceeds the normal-order value of 0.0138 $m_0$, but for an inversion shallower than about 0.22 eV it would be lighter. In either case it belongs to a different kind of state. In this model the band also touches the heavy-hole band at the zone centre, so there is no gap. The fault is then the wrong band order, and calling the electron too light no longer describes it.
